# Image-charge friction on a slow ion outside an ohmic metal, part 2

An ion of fixed charge $Q$ moves in vacuum with speed $v$ at height $z=d$ above a thick, flat metal filling $z<0$. The rearrangement of the induced surface charge dissipates energy and brakes the ion. Units are SI, and $c$ is the speed of light. Fields are quasi-static, and the metal obeys the local Ohm law with conductivity $\sigma$. Apart from conduction it has the permittivity of vacuum.

With $t_M=2\varepsilon_0/\sigma$, the surface charge density $s$ obeys
$$t_M\frac{\partial s}{\partial t}+s=s_{\rm im},\qquad s_{\rm im}=-\frac{Qd}{2\pi R^3}, \tag{1}$$
where $R$ is the distance from the ion to the surface point. The force is therefore an average over images delayed by $u$, with weight $e^{-u/t_M}/t_M$. For a slow ion,
$$\lambda\equiv\frac{vt_M}{d}\ll1, \tag{5}$$
this gives the static image attraction, of magnitude $Q^2/(16\pi\varepsilon_0d^2)$, and a friction force linear in velocity. Its coefficients for motion parallel and normal to the surface are
$$\eta_\parallel=\frac{Q^2}{16\pi\sigma d^3},\qquad \eta_\perp=\frac{Q^2}{8\pi\sigma d^3}=2\eta_\parallel. \tag{4}$$
The Joule heat in the metal, calculated separately, matches the friction power.

A second road, boundary matching, uses potential waves of surface wavevector $\mathbf k$, with $k=|\mathbf k|$, and frequency $\omega$. The metal has relative permittivity $\varepsilon=1+i\sigma/(\varepsilon_0\omega)$. An incident amplitude $A$ is reflected as $-gA$, with
$$g=\frac{\varepsilon-1}{\varepsilon+1}=\frac{i\sigma/\varepsilon_0\omega}{2+i\sigma/\varepsilon_0\omega}=\frac1{1-i\omega t_M}. \tag{7}$$
Inside the metal the potential is $(1-g)Ae^{kz}$. For parallel motion along $x$, $\omega=k_xv$, and only $\mathrm{Im}\,g$ contributes to the drag. For an approach, $\omega=ikv$, and the normal force is
$$F_z=-\frac{Q^2}{4\pi\varepsilon_0}\int_0^\infty k\,g\,e^{-2kd}dk.$$
At low speed this road gives the same coefficients (4).

Q: Do the two roads agree when the ion is not slow?

A: They were compared at $\lambda=0.3$. In units of $Q^2/(4\pi\varepsilon_0d^2)$, both delayed images and numerical boundary matching give a parallel drag of 0.032219 and an approach drag of 0.053221. The linear law would give $\lambda/8=0.0375$ and $\lambda/4=0.075$. Without electron inertia the friction formula is already too large at this $\lambda$, and the ratio is no longer two. This comparison tests the inertia-free model, not the film considered below. For that film $\lambda=0.3$ means $v\simeq0.085c$ and $v\tau\simeq3d$, with $\tau$ the collision time introduced next, and with Drude inertia the drag exceeds the linear law, by a factor of about 2.7 for parallel motion and 1.6 for approach.

Q: Electrons have inertia. Your $\sigma$ should depend on frequency.

A: In the Drude model, with collision time $\tau$, replace $\sigma$ by $\sigma/(1-i\omega\tau)$. Then
$$g=\frac1{1-i\omega t_M-\omega^2t_M\tau}.$$
The term linear in $\omega$ is unchanged, so (4) survives at low speed. For an approach, set $\kappa=kv$ and expand:
$$1-g\simeq\kappa t_M+\kappa^2t_M(\tau-t_M).$$
The force weights these terms with $k\,e^{-2kd}$. Since $\int k^3e^{-2kd}dk=3/(8d^4)$ and $\int k^2e^{-2kd}dk=1/(4d^3)$, the relative correction to $\eta_\perp$ is
$$\frac{3v(\tau-t_M)}{2d}. \tag{8}$$
For parallel motion $\mathrm{Im}\,g$ is odd in $\omega$, so the relative correction starts at order $v^2$.

Polarizable ion cores change the 1 in $\varepsilon$ to some $\varepsilon_b$. Then $1-g=2/(\varepsilon+1)\simeq-2i\varepsilon_0\omega/\sigma$ at low frequency, whatever $\varepsilon_b$ is. The low-speed coefficients do not change. The correction (8) does: its $t_M$ becomes $(1+\varepsilon_b)t_M/2$.

Q: Put in a metal for which local Ohm's law has a chance.

A: A resistive film is the better candidate, because at a given carrier density a high resistivity means a short free path. Take a thick TaN film with a rough resistivity of 200 µΩ·cm, which is $\sigma=5.0\times10^5$ S/m. Let a singly charged model ion of mass 40 u and energy 100 eV move at $d=3$ nm. Its speed is $2.2\times10^4$ m/s. The relaxation time is
$$t_M=\frac{2(8.854\times10^{-12})}{5.0\times10^5}\ {\rm s}=0.035\ {\rm fs},$$
and the image lags by $vt_M=7.8\times10^{-4}$ nm, which is tiny beside 3 nm. For this film $t_M$ is the mean delay, not the time the charge takes to settle. The collision time estimated below is ten times longer, so after a sudden change the Drude surface charge rings with a period of about 0.7 fs for $\varepsilon_b=1$ (about 1.2 fs for $\varepsilon_b=4$), and the ringing decays in $2\tau$. The term of $g$ linear in $\omega$, which sets the friction, is still $i\omega t_M$. The coefficient is
$$\eta_\parallel=\frac{(1.602\times10^{-19})^2}{16\pi(5.0\times10^5)(3\times10^{-9})^3}=3.8\times10^{-20}\ {\rm kg/s},$$
and $\eta_\perp=7.6\times10^{-20}$ kg/s. In Hartree atomic units they are $1.0\times10^{-6}$ and $2.0\times10^{-6}$. Formula (4) keeps its form in those units, since it contains no $\varepsilon_0$.

Q: Did the checks hold for these numbers?

A: Boundary matching without inertia gives $3.7828\times10^{-20}$ kg/s for parallel motion, equal to the formula to the digits shown. For approach it gives $7.5627\times10^{-20}$ against $7.5657\times10^{-20}$ kg/s. The deficit of 0.04 percent is what (8) predicts for $\tau=0$. Doubling the height gives distance exponents of $-3.0000$ and $-2.9997$.

Spatial integration of the Joule heat, with the lag set to $10^{-4}d$, gives $3.7828\times10^{-20}$ and $7.5634\times10^{-20}$ kg/s. The second is low by 0.03 percent. The field in the metal is proportional to $1-g$, so the heat contains $(1-g)^2\simeq\kappa^2t_M^2(1-2\kappa t_M)$. By the same integrals as before, its relative correction is $-3\lambda$, or $-3\times10^{-4}$ here.

Q: How large is the drag beside the attraction?

A: The parallel drag is 5.2 µeV/nm and the normal drag 10.4 µeV/nm. The static image force is $4.0\times10^4$ µeV/nm, larger than the parallel drag by $2d/(vt_M)\simeq7700$. At fixed height the velocity would decay in the time $M/\eta_\parallel$, where $M=6.6\times10^{-26}$ kg is the ion mass. That is about 1.8 µs, whereas a 50 nm glide takes 2.3 ps.

Over that glide the loss at constant height is $5.19\times50$ µeV, or 0.26 meV. But the attraction bends the path: the ion sinks by 0.26 nm. Friction along the sinking path, with the longitudinal speed held fixed, is larger by a factor 1.09.

Q: And if the ion comes straight in?

A: At nearly constant speed, the loss from far away down to $d$ is
$$\int_d^\infty\frac{Q^2v}{8\pi\sigma z^3}dz=\frac{Q^2v}{16\pi\sigma d^2}=\eta_\parallel vd.$$
This is $5.19\times3$ µeV, or 0.016 meV. Meanwhile the image attraction gives the ion 120 meV. Both are small beside 100 eV, so constant speed is a fair approximation.

Q: A loss of 0.26 meV is far below room-temperature energies. Does the metal not also kick the ion?

A: It does. Consider first a classical surface of area $S$ at temperature $T$. A charge mode $s_{\mathbf k}$ has the potential $s_{\mathbf k}/(2\varepsilon_0k)$ on the plane. The pair $\pm\mathbf k$ has the energy $S|s_{\mathbf k}|^2/(2\varepsilon_0k)$ and two real degrees of freedom, so equipartition gives $\langle|s_{\mathbf k}|^2\rangle=2\varepsilon_0k\,k_BT/S$. The mode pushes the ion along $x$ with amplitude $Qk_xs_{\mathbf k}e^{-kd}/(2\varepsilon_0k)$. Summing the squares gives
$$\langle F_x^2\rangle=\frac{Q^2k_BT}{2\varepsilon_0}\int\frac{d^2k}{4\pi^2}\frac{k_x^2}{k}e^{-2kd}=\frac{Q^2k_BT}{32\pi\varepsilon_0d^3}=\frac{k_BT\eta_\parallel}{t_M}.$$
Without inertia the correlations decay as $e^{-|t|/t_M}$, which integrates to $2t_M$ over all time differences. With Drude inertia they oscillate, but the integral is the same. After a time $t$ long beside both $t_M$ and $\tau$ the momentum variance is $2\eta_\parallel k_BTt$, and the energy spread is
$$\delta E=v\sqrt{2\eta_\parallel k_BTt}. \tag{9}$$

Q: Classical equipartition with a relaxation time of 0.035 fs? The corresponding quantum is enormous.

A: $\hbar/t_M$ is about 19 eV, and with inertia the quantum of the ringing surface charge is about 6 eV for $\varepsilon_b=1$ (3.6 eV for $\varepsilon_b=4$), while $k_BT$ is 26 meV at 300 K. The variance just found is therefore not the true variance of the fast force. The spread depends on slow noise. The fluctuation–dissipation theorem gives its strength as $\eta_\parallel\hbar\omega\coth(\hbar\omega/2k_BT)$, which tends to the classical $2\eta_\parallel k_BT$ when $\hbar\omega\ll2k_BT$. Here the relevant frequencies are about $v/d$, and $\hbar v/d$ is about 5 meV. Equation (9) therefore remains a good estimate.

For the 50 nm glide it gives 3.7 meV, about 14 times the mean loss. A single ion may gain longitudinal energy, and the friction would show as a shift of the average over many ions.

Q: Now tell me what the model leaves out, largest first.

A: The free path comes first. With a rough carrier density of $5\times10^{22}$ cm$^{-3}$, free-electron formulas give $\tau=0.36$ fs and a mean free path of 0.47 nm, or 0.16 of the height. Local Ohm's law is thus reasonable but not precise. I would not trust the coefficients to better than some tens of percent; that is a judgement from this ratio, not a calculated correction.

Next, the screening charge has a finite depth. The free-electron screening length is 0.060 nm. Moving the whole surface inward by that length would lower an inverse cube by about $3\times0.060/3$, or 6 percent. A spread-out charge also changes the currents that feed it, so this is only an order of magnitude. The electron density outside the ionic lattice could shift the plane the other way.

The remaining effects are small here:

- For $\varepsilon_b=1$, inertia and lag raise the retarding force on approach by 0.35 percent and the parallel friction by about $3\times10^{-6}$ of its value. The approach term is even in $v$: it points outward for both directions of motion, so on retreat it lowers the retarding force by the same 0.35 percent. Its inertial part is energy stored in the moving electrons, not extra heat.
- Magnetic induction gives a field of order $\mu_0Qv^2/(4\pi d^2)$, against the ohmic field $Qv/(2\pi\sigma d^3)$. The ratio $\mu_0\sigma vd/2$ is $2\times10^{-5}$.
- Electron tunnelling to the ion would change $Q$. A semiclassical barrier estimate, with a rough work function of 4.5 eV and the potentials of the ion and the images, gives a probability near $10^{-17}$ for a glide at a constant height of 3 nm. A change of 0.5 eV in the work function moves this by nearly two powers of ten. It rises steeply as the barrier narrows: the sinking path gives a few times $10^{-16}$, and for the same 2.3 ps held at a height of 1 nm the estimate is of order one, so a fixed charge cannot be assumed there. The estimate says nothing about contact.

Q: You said "thick". How thick?

A: Let the film have thickness $h$ on an insulator. At leading order its front face must still be charged at the rate $\partial s_{\rm im}/\partial t$, but no current may cross the back. The potential of a mode is then proportional to $\cosh k(z+h)$, instead of $e^{kz}$. At given surface current, the heat is proportional to the ratio of potential to normal derivative at $z=0$. That ratio is $\coth(kh)/k$ instead of $1/k$. Both friction coefficients weight the modes by $k^2e^{-2kd}$. Using $\coth(kh)=1+2\sum_{n\ge1}e^{-2nkh}$ and integrating each term,
$$\frac{\eta_{\rm film}}{\eta}=1+2\sum_{n=1}^\infty\left(\frac{d}{d+nh}\right)^3.$$
For $h=30$ nm the first fraction is $7.5\times10^{-4}$, and the whole correction is about 0.2 percent. For $h=d=3$ nm the sum gives an increase of 40 percent.

Q: Is this example anything like a real process?

A: In part. TaN is used as a thin conducting barrier layer, often only a few nanometres thick, and its resistivity varies widely with composition and growth. At fixed geometry the predicted friction is proportional to resistivity, so a film five times as resistive gives five times the coefficient, as long as conduction remains local and ohmic. At the same carrier density that film would have a free path near 0.09 nm, below an atomic spacing, so the free-electron estimates above would not apply to it. For a 3 nm layer under an ion at 3 nm, the assumption of a thick metal fails. On an insulator the friction rises by the 40 percent just found. On a much better conductor such as copper, $\coth(kh)$ becomes $\tanh(kh)$ and the friction falls by about 20 percent instead. An ion energy of 100 eV is low for implantation, where keV energies and above are usual. An implanted ion also enters the solid, where this derivation does not apply. The 0.016 meV lost on the way down to 3 nm is negligible for its range.

Q: Then may I at least quote the inverse cube for any metal?

A: No. It needs a delay independent of distance, and that came from local conduction. When the free path is comparable with $d$ or longer, electrons carry the memory of the field from one place to another, and the response at wavevector $k$ is no longer set by $\sigma$ alone. Neither the power of $d$ nor the coefficient can then be taken from (4). In particular, the vanishing of friction as $\sigma\to\infty$ is a statement about the local model, since a growing conductivity at fixed carrier density also lengthens the free path. The law holds for a fixed charge above a flat, thick, locally ohmic metal, with $vt_M$ and $v\tau$ small beside $d$ and with the induction ratio $\mu_0\sigma vd/2$ small beside one. The last condition can fail for good conductors at large heights. For copper at the speed of the example the ratio is 0.8 at $d=1$ µm, and with induction kept the parallel drag exceeds (4) by about 23 percent; at 10 µm it is about 3.4 times (4). The numerical output lists the values for the film considered here.

## Computed values

```
Resistivity (rough TaN): 200 uohm cm
Conductivity: 5.000e+05 S/m
Carrier density (rough): 5.0e+22 cm^-3
Work function (rough): 4.5 eV
Temperature: 300 K
Ion mass: 40 u
Ion energy: 100 eV
Ion speed: 2.196e+04 m/s
Height: 3.0 nm
Glide length: 50 nm
Glide time: 2.276 ps
Relaxation time t_M: 0.0354 fs
Image lag speed*t_M: 7.779e-04 nm
eta parallel: 3.7828e-20 kg/s
eta parallel: 1.0045e-06 a.u.
eta normal: 7.5657e-20 kg/s
eta normal: 2.0090e-06 a.u.
Boundary matching, eta parallel: 3.7828e-20 kg/s
Boundary matching, eta normal: 7.5627e-20 kg/s
Matching ratio normal/parallel: 1.9992
Distance exponent, parallel: -3.0000
Distance exponent, normal: -2.9997
Test lag speed*t_M/height: 0.3
Parallel drag, delayed images: 0.032219 Q^2/4pi eps0 d^2
Parallel drag, matching: 0.032219 Q^2/4pi eps0 d^2
Approach drag, delayed images: 0.053221 Q^2/4pi eps0 d^2
Approach drag, matching: 0.053221 Q^2/4pi eps0 d^2
Joule eta parallel: 3.7828e-20 kg/s
Joule eta normal: 7.5634e-20 kg/s
Parallel drag: 5.186 ueV/nm
Normal drag: 10.372 ueV/nm
Static image force: 4.000e+04 ueV/nm
Glide energy loss: 0.2593 meV
Thermal energy spread: 3.661 meV
Normal approach loss: 0.01556 meV
Image energy at height: 120.0 meV
Path sag in glide: 0.257 nm
Glide loss with sag / without: 1.094
Collision time: 0.355 fs
Mean free path: 0.468 nm
Mean free path / height: 0.156
Screening length: 0.060 nm
Screening effect 3*length/height: 0.060
Inertia and lag correction, parallel: 2.9e-06
Inertia and lag correction, approach: 3.50e-03
Magnetic induction ratio: 2.1e-05
Film thickness: 30 nm
Heat share below film thickness: 7.51e-04
log10 tunnelling probability in glide: -16.8
```
